**Barrier reduction from the vibrational populations of desorbed hydrogen**

For sharp normal-energy thresholds $E_v$ with equal plateaus, the program tests $E_0-E_1=kT\ln R$, where $R$ is the angle-integrated desorbing flux ratio $(v=1)/(v=0)$ divided by its thermal value at surface temperature $T$. A two-channel quantum scattering model asserts that the summed probability of leaving into each gas state equals the sticking probability of that state at three energies. Integration over speed and angle asserts that the closed-form reduction returns $R=20$. Further assertions cover the mean normal energies, detection along the surface normal, finite threshold widths, tunnelling and unequal plateaus. The H$_2$ levels come from a CCSD/cc-pVTZ curve, and the vibrational quantum is compared between two grid methods. At 780 K the output gives a reduction of 0.201 eV, which is 0.39 of the computed quantum. It also shows that the sharp-threshold model requires a mean normal energy of at least 0.269 eV for $v=0$, while energy-independent sticking can give the same $R$ with the thermal value of 0.067 eV.

## Numerical check

```python
"""Vibrational barrier reduction from hydrogen desorption.

Result under test: if the angle-integrated desorbing flux ratio (v=1)/(v=0)
is R times the thermal one at surface temperature T, and state v sticks with
the same plateau probability above a sharp normal-energy threshold E_v, then
    E_0 - E_1 = k T ln R.
Energies are in eV unless a name says otherwise; kT is the thermal energy.
Reduced thresholds e = E_v/kT and speeds in sqrt(2kT/m) are used in integrals.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc, expit
from pyscf import gto, scf, cc

T = 780.0
R = 20.0
E0 = 0.80
k_eV = const.k / const.e
kT = k_eV * T
reduction = kT * np.log(R)
E1 = E0 - reduction

# --- Detailed balance: two coupled channels on a lattice, hopping = 1 ---


def scattering(energy):
    """Probabilities gas->surface, surface->gas, and gas->gas."""
    gas = np.array([0.0, 0.5])
    solid = np.array([-0.3, 0.2])
    n = 40
    eye = np.eye(2)
    a = np.zeros((2 * n, 2 * n), complex)
    for j in range(n):
        s = expit((j - 22) / 2.0)
        bump = np.exp(-((j - 18) / 4.0) ** 2)
        site = np.diag(gas * (1 - s) + solid * s + bump * np.array([0.8, 0.5]))
        site[0, 1] = site[1, 0] = 0.2 * np.exp(-((j - 21) / 4.0) ** 2)
        a[2*j:2*j+2, 2*j:2*j+2] = (energy - 2) * eye - site
        if j:
            a[2*j:2*j+2, 2*j-2:2*j] = eye
            a[2*j-2:2*j, 2*j:2*j+2] = eye
    kg = np.arccos(1 - (energy - gas) / 2)
    ks = np.arccos(1 - (energy - solid) / 2)
    a[:2, :2] += np.diag(np.exp(1j * kg))
    a[-2:, -2:] += np.diag(np.exp(1j * ks))
    from_gas = np.zeros((2 * n, 2), complex)
    from_gas[:2] = np.diag(2j * np.sin(kg))
    from_solid = np.zeros((2 * n, 2), complex)
    from_solid[-2:] = np.diag(2j * np.sin(ks))
    psi_g = np.linalg.solve(a, from_gas)
    psi_s = np.linalg.solve(a, from_solid)
    stick = abs(psi_g[-2:])**2 * np.sin(ks)[:, None] / np.sin(kg)[None, :]
    leave = abs(psi_s[:2])**2 * np.sin(kg)[:, None] / np.sin(ks)[None, :]
    back = abs(psi_g[:2] - eye)**2 * np.sin(kg)[:, None] / np.sin(kg)[None, :]
    return stick, leave, back


for energy in (0.7, 0.9, 1.2):
    stick, leave, back = scattering(energy)
    assert np.allclose(stick.sum(axis=0) + back.sum(axis=0), 1, atol=1e-9)
    assert np.allclose(stick.sum(axis=0), leave.sum(axis=1), atol=1e-9)
stick, leave, back = scattering(0.9)
S_model = stick.sum(axis=0)
D_model = leave.sum(axis=1)

# --- Sharp thresholds: flux from the full velocity distribution ---


def hemisphere_flux(e):
    """Maxwellian flux with normal energy above e, by speed and angle."""
    low = np.sqrt(e)
    return dblquad(
        lambda th, v: v**3 * np.exp(-v*v) * np.cos(th) * np.sin(th),
        low, low + 7, 0, lambda v: np.arccos(min(1.0, low / v)),
        epsabs=1e-13, epsrel=1e-9)[0]


flux_all = hemisphere_flux(0.0)
S0_mean = hemisphere_flux(E0 / kT) / flux_all
S1_mean = hemisphere_flux(E1 / kT) / flux_all
R_quadrature = S1_mean / S0_mean
assert abs(S0_mean / np.exp(-E0 / kT) - 1) < 1e-5
assert abs(R_quadrature / R - 1) < 1e-5


def mean_normal_energy(sticking, start):
    """Mean normal energy of desorbing molecules, from detailed balance."""
    top = start + 40 * kT
    num = quad(lambda x: x*sticking(x)*np.exp(-(x-start)/kT), start, top)[0]
    den = quad(lambda x: sticking(x)*np.exp(-(x-start)/kT), start, top)[0]
    return num / den


mean0 = mean_normal_energy(lambda x: 1.0, E0)
mean1 = mean_normal_energy(lambda x: 1.0, E1)
mean_min = mean_normal_energy(lambda x: 1.0, reduction)
mean_flat = mean_normal_energy(lambda x: 0.01, 0.0)
assert abs(mean0 - E0 - kT) < 1e-6 and abs(mean1 - E1 - kT) < 1e-6
assert abs(mean_min - kT * (1 + np.log(R))) < 1e-6
assert abs(mean_flat - kT) < 1e-6
low_E0 = 0.10
cap = flux_all / hemisphere_flux(low_E0 / kT)
assert abs(cap / np.exp(low_E0 / kT) - 1) < 1e-5 and cap < R

# --- H2 levels from a CCSD/cc-pVTZ curve (atomic units) ---


def h2_energy(r):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, r)]], unit="Bohr",
                basis="cc-pvtz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-9
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot


r_min, r_max = 0.7, 3.6
nodes = (r_min + r_max)/2 + (r_max - r_min)/2 * np.cos(
    np.pi * (np.arange(16) + 0.5) / 16)
curve = np.polynomial.Chebyshev.fit(
    nodes, [h2_energy(r) for r in nodes], 15, domain=[r_min, r_max])
assert abs(curve(1.47) - h2_energy(1.47)) < 1e-5
hartree = const.physical_constants["Hartree energy in eV"][0]
mu = const.m_p / const.m_e / 2


def levels(J):
    r = np.linspace(r_min, r_max, 1002)[1:-1]
    h = r[1] - r[0]
    diag = 1/(mu*h*h) + curve(r) + J*(J+1)/(2*mu*r*r)
    off = np.full(len(r) - 1, -1/(2*mu*h*h))
    return hartree * eigh_tridiagonal(
        diag, off, eigvals_only=True, select="i", select_range=(0, 1))


rovib = np.array([levels(J) for J in range(14)])
quantum = rovib[0, 1] - rovib[0, 0]
r = np.linspace(r_min, r_max, 82)[1:-1]
h = r[1] - r[0]
d = np.subtract.outer(np.arange(80), np.arange(80))
kin = np.where(d == 0, np.pi**2/3, 2*(-1.0)**d / np.where(d == 0, 1, d)**2)
dvr = hartree * np.linalg.eigvalsh(kin/(2*mu*h*h) + np.diag(curve(r)))
assert abs(dvr[1] - dvr[0] - quantum) < 2e-4
thermal = np.exp(-quantum / kT)
J = np.arange(14)
weight = (2*J + 1) * np.where(J % 2, 3, 1)
pop = (weight[:, None] * np.exp(-(rovib - rovib[0, 0])/kT)).sum(axis=0)
thermal_rot = pop[1] / pop[0]
rot_factor = thermal_rot / thermal
raw_ratio = R * thermal_rot

# --- Size of neglected effects ---


def normal_flux(e):
    return (1 + e) * np.exp(-e)


def normal_density(e):
    return 2*np.sqrt(e/np.pi)*np.exp(-e) + erfc(np.sqrt(e))


for e in (E0/kT, E1/kT):
    a = np.sqrt(e)
    for power, formula in ((3, normal_flux), (2, normal_density)):
        part = quad(lambda v: v**power*np.exp(e-v*v), a, a+7)[0]*np.exp(-e)
        full = quad(lambda v: v**power*np.exp(-v*v), 0, 9)[0]
        assert abs(part / full / formula(e) - 1) < 1e-6


def infer(signal):
    return brentq(lambda x: np.log(signal((E0-x)/kT)/signal(E0/kT)/R),
                  0.0, E0 - 1e-6)


red_flux_normal = infer(normal_flux)
red_density_normal = infer(normal_density)


def scaled_average(sticking, threshold):
    """Flux-averaged sticking divided by exp(-threshold/kT)."""
    return quad(lambda x: sticking(x)*np.exp(-(x-threshold)/kT)/kT,
                0, threshold + 2.5, points=[threshold], limit=300)[0]


W0, W1 = 0.12, 0.15
width_shift = (W1**2 - W0**2) / (4*kT)
red_width = reduction - width_shift
E1w = E0 - red_width
g0 = scaled_average(lambda x: 0.5*erfc((E0-x)/W0), E0)
g1 = scaled_average(lambda x: 0.5*erfc((E1w-x)/W1), E1w)
R_width = g1 / g0 * np.exp(red_width / kT)
assert abs(R_width / R - 1) < 2e-3   # formula includes a tail below E_n = 0
g1_same = scaled_average(lambda x: 0.5*erfc((E1-x)/W0), E1)
assert abs(g1_same / g0 - 1) < 2e-3

hw_b = 0.10
u = hw_b / kT
tunnel = (u/2) / np.sin(u/2)
tunnel_num = scaled_average(lambda x: expit(2*np.pi*(x-E0)/hw_b), E0)
assert abs(tunnel_num / tunnel - 1) < 1e-4

plateau = 2.0
red_plateau = kT * np.log(R / plateau)
R_plateau = plateau * hemisphere_flux((E0-red_plateau)/kT) / (S0_mean*flux_all)
assert abs(R_plateau / R - 1) < 1e-5


def reduction_at(temp):
    """Inference at another temperature, raw population ratio held fixed."""
    kt = k_eV * temp
    p = (weight[:, None] * np.exp(-(rovib - rovib[0, 0])/kt)).sum(axis=0)
    return kt * np.log(raw_ratio * p[0] / p[1])


assert abs(reduction - 0.20) < 0.005
to_kJ = const.e * const.N_A / 1000

print(f"Surface temperature: {T:.0f} K")
print(f"Enhancement R over thermal ratio: {R:.0f}")
print(f"kT: {kT:.5f} eV")
print(f"ln R: {np.log(R):.4f}")
print(f"Barrier reduction kT ln R: {reduction:.4f} eV")
print(f"Barrier reduction: {reduction*to_kJ:.2f} kJ/mol")
print(f"Scattering test, energy 0.9 (hopping units): S_0 {S_model[0]:.5f}")
print(f"  leaving into v=0, summed: {D_model[0]:.5f}")
print(f"  S_1: {S_model[1]:.5f}; leaving into v=1: {D_model[1]:.5f}")
print(f"Model threshold E_0: {E0:.2f} eV; E_1: {E1:.4f} eV")
print(f"Mean sticking/plateau, v=0: {S0_mean:.4e}")
print(f"Mean sticking/plateau, v=1: {S1_mean:.4e}")
print(f"R from velocity quadrature: {R_quadrature:.5f}")
print(f"Mean normal energy v=0: {mean0:.4f} eV; v=1: {mean1:.4f} eV")
print(f"Least mean normal energy v=0 allowed by R: {mean_min:.4f} eV")
print(f"Mean normal energy, energy-independent sticking: {mean_flat:.4f} eV")
print(f"Largest R if E_0 = {low_E0:.2f} eV: {cap:.2f}")
print(f"H2 quantum, CCSD/cc-pVTZ, J=0: {quantum:.4f} eV")
print(f"Thermal v=1/v=0 ratio, J=0 Boltzmann factor: {thermal:.3e}")
print(f"Thermal v=1/v=0 ratio, summed over J: {thermal_rot:.3e}")
print(f"Desorbed v=1/v=0 ratio, summed over J: {raw_ratio:.3e}")
print(f"Vibrational efficacy: {reduction/quantum:.3f}")
print(f"Rotational factor in thermal ratio: {rot_factor:.4f}")
print(f"  error if ignored: {kT*np.log(rot_factor):.4f} eV")
print(f"Reduction if R is normal-direction flux: {red_flux_normal:.4f} eV")
print(f"Reduction if R is normal-direction density: "
      f"{red_density_normal:.4f} eV")
print(f"Threshold widths W_0, W_1: {W0:.2f}, {W1:.2f} eV")
print(f"  width shift: {width_shift:.4f} eV; reduction: {red_width:.4f} eV")
print(f"  R recovered by quadrature: {R_width:.4f}")
print(f"Barrier quantum for tunnelling: {hw_b:.2f} eV")
print(f"  tunnelling factor: {tunnel:.4f}; quadrature: {tunnel_num:.4f}")
print(f"  shift if in one channel only: {kT*np.log(tunnel):.4f} eV")
print(f"Reduction if A_1/A_0 = {plateau:.0f}: {red_plateau:.4f} eV")
print(f"Reduction for R = 15: {kT*np.log(15):.4f} eV")
print(f"Reduction for R = 25: {kT*np.log(25):.4f} eV")
print(f"Reduction at 770 K, same raw ratio: {reduction_at(770):.4f} eV")
print(f"Reduction at 790 K, same raw ratio: {reduction_at(790):.4f} eV")
print("all tests passed")
```

Running it gives:

```
Surface temperature: 780 K
Enhancement R over thermal ratio: 20
kT: 0.06722 eV
ln R: 2.9957
Barrier reduction kT ln R: 0.2014 eV
Barrier reduction: 19.43 kJ/mol
Scattering test, energy 0.9 (hopping units): S_0 0.83349
  leaving into v=0, summed: 0.83349
  S_1: 0.21777; leaving into v=1: 0.21777
Model threshold E_0: 0.80 eV; E_1: 0.5986 eV
Mean sticking/plateau, v=0: 6.7764e-06
Mean sticking/plateau, v=1: 1.3553e-04
R from velocity quadrature: 20.00000
Mean normal energy v=0: 0.8672 eV; v=1: 0.6659 eV
Least mean normal energy v=0 allowed by R: 0.2686 eV
Mean normal energy, energy-independent sticking: 0.0672 eV
Largest R if E_0 = 0.10 eV: 4.43
H2 quantum, CCSD/cc-pVTZ, J=0: 0.5166 eV
Thermal v=1/v=0 ratio, J=0 Boltzmann factor: 4.592e-04
Thermal v=1/v=0 ratio, summed over J: 4.831e-04
Desorbed v=1/v=0 ratio, summed over J: 9.662e-03
Vibrational efficacy: 0.390
Rotational factor in thermal ratio: 1.0521
  error if ignored: 0.0034 eV
Reduction if R is normal-direction flux: 0.2211 eV
Reduction if R is normal-direction density: 0.2107 eV
Threshold widths W_0, W_1: 0.12, 0.15 eV
  width shift: 0.0301 eV; reduction: 0.1712 eV
  R recovered by quadrature: 20.0000
Barrier quantum for tunnelling: 0.10 eV
  tunnelling factor: 1.0985; quadrature: 1.0985
  shift if in one channel only: 0.0063 eV
Reduction if A_1/A_0 = 2: 0.1548 eV
Reduction for R = 15: 0.1820 eV
Reduction for R = 25: 0.2164 eV
Reduction at 770 K, same raw ratio: 0.2054 eV
Reduction at 790 K, same raw ratio: 0.1973 eV
all tests passed
```
